## Appendix: Image-charge energy of ionic adsorption on a metal

### Problem

A singly ionised alkali atom is adsorbed on a close-packed metal face, in a model system of the kind Na on Cu(111). All parameters below are assumed, so the results belong to the model and are not material values for Na or Cu.

| Quantity | Symbol | Assumed value |
|---|---|---|
| Work function of the face | $\Phi$ | 4.9 eV |
| First ionisation energy of the free atom | $I$ | 5.1 eV |
| Equilibrium distance of the ion from the image plane | $d$ | 2.0 Å |
| Decay length of the short-range repulsion | $\rho$ | 0.3 Å |

The repulsion has the form $V_{\rm rep}(z)=A\,e^{-z/\rho}$, where $z$ is the distance of the ion from the image plane and $A>0$ is fixed by the equilibrium at $d$.

Find

1. the image energy and the repulsion energy at $d$;
2. the binding energy $Q$ relative to the neutral free atom and the clean metal;
3. the largest ionisation energy for which $Q$ is still positive, with $\Phi$, $d$ and $\rho$ unchanged;
4. the distance at which the ionic state of an approaching atom first falls to the energy of the neutral free atom.

### Premises and conventions

The metal is a semi-infinite perfect conductor with a single planar face, and it serves as an electron reservoir. The ion is a point charge $+e$ in vacuum, with $e>0$. There is one adsorbate, the lattice is rigid, and zero-point and thermal energies are left out. The energy $E$ is zero for the neutral atom far from the surface, and $Q=-E(d)$, so that $Q>0$ means binding.

### Solution

**Energy cycle.** Ionising the atom far from the surface costs $I$. Placing its electron at the Fermi level of the metal releases $\Phi$. The ion is then brought to the distance $z$, which adds the image energy $U_{\rm im}(z)$ and the repulsion:

$$E(z)=I-\Phi+U_{\rm im}(z)+V_{\rm rep}(z).$$

**Image energy.** A charge $-e$ at the mirror position makes the potential vanish on the image plane. By the uniqueness theorem of electrostatics, it therefore reproduces the field of the induced surface charge outside the metal. The two charges are $2z$ apart, so the force on the ion along the outward normal is

$$F(z)=-\frac{e^2}{4\pi\varepsilon_0(2z)^2}=-\frac{k}{z^2},\qquad k=\frac{e^2}{16\pi\varepsilon_0}.$$

Integration from infinity gives

$$U_{\rm im}(z)=-\int_\infty^z F(z')\,dz'=-\frac{k}{z}.$$

Here $k$ = 3.600 eV Å. At equilibrium,

$U_{\rm im}(d)$ = −(3.600 eV Å)/(2.0 Å) = −1.80 eV.

**Repulsion.** The total force vanishes at $d$:

$$\frac{A}{\rho}\,e^{-d/\rho}=\frac{k}{d^2}\quad\Longrightarrow\quad V_{\rm rep}(d)=\frac{k\rho}{d^2}.$$

Numerically,

$V_{\rm rep}(d)$ = (3.600 eV Å)(0.3 Å)/(2.0 Å)² = 0.270 eV.

The curvature at this point is

$$E''(d)=\frac{k}{d^2}\left(\frac{1}{\rho}-\frac{2}{d}\right).$$

It is positive because $d>2\rho$, so the ion sits at a local minimum.

**Binding energy.** Inserting both energies into $Q=-E(d)$ gives

$$Q=\Phi-I+\frac{e^2}{16\pi\varepsilon_0 d}-V_{\rm rep}(d)=\Phi-I+\frac{k}{d}\left(1-\frac{\rho}{d}\right).$$

With the data,

$Q$ = 4.9 eV − 5.1 eV + 1.80 eV − 0.270 eV = 1.33 eV.

The charge transfer alone costs $I-\Phi$ = 0.20 eV. The image attraction, reduced by the repulsion, more than repays this cost, so the ion is bound although $I>\Phi$.

**Largest ionisation energy.** The condition $Q>0$ is equivalent to

$$I<I_{\max}=\Phi+\frac{k}{d}\left(1-\frac{\rho}{d}\right),$$

which gives $I_{\max}$ = 6.43 eV.

**Crossing distance.** Without the repulsion, $E(z)=0$ at

$$z_c=\frac{k}{I-\Phi}.$$

This gives

$z_c$ = (3.600 eV Å)/(0.20 eV) = 18.0 Å.

The repulsion at this distance is $V_{\rm rep}(d)\,e^{-(z_c-d)/\rho}$ = 1.9 × 10⁻²⁴ eV. The outer zero of the full $E(z)$ agrees with $z_c$ to the figures printed. On approach, the ionic state thus falls below the neutral free atom at $z_c$, well before the ion reaches its equilibrium distance.

### Results

| Quantity | Value |
|---|---|
| Image energy $U_{\rm im}(d)$ | −1.80 eV |
| Repulsion energy $V_{\rm rep}(d)$ | 0.270 eV |
| Binding energy $Q$ | 1.33 eV |
| Largest ionisation energy $I_{\max}$ | 6.43 eV |
| Crossing distance $z_c$ | 18.0 Å |